**Critical nucleus on a square lattice from exhaustive enumeration**

For a nearest-neighbour bond energy $\phi=2.5D$, where $D$ is the driving force per atom, the zero-temperature critical nucleus has seven atoms and costs $8D$ on the bare terrace. The work of an island with $n$ atoms and perimeter $P$ is $G=\phi P/2-nD$, and $W(n)$ is its least value at given $n$. The program asserts the least-perimeter law for all occupations of a 4 by 4 window, including disconnected ones, and for all connected islands of up to ten atoms. A graph search within the window asserts that no route made of single-atom changes stays below $8D$, that one exists which does not exceed it, and that the gate consists of 12 oriented shapes. Further assertions cover the bound for larger sizes, the row rule, sampled ratios $\phi/D$ between 2 and 3, and the continuum estimate. With $\phi=0.30$ eV and $D=0.12$ eV, the output shows a barrier of 0.960 eV, against 0.750 eV in the continuum estimate. It also shows that shape entropy at 500 K leaves seven highest among sizes up to ten, by less than $k_BT$, and that second-neighbour bonds of 0.03 eV would shift the size of greatest least work.

## Verification by program

```python
"""
Result under test: on a square lattice at T = 0, with bond energy phi equal to
2.5 times the driving force D, the critical nucleus has 7 atoms and the barrier
measured from the bare terrace is 8 D.
n: number of atoms; B: nearest-neighbour bonds; P: perimeter in lattice edges.
Work of formation: G = -phi*B + 2*phi*n - n*D (a kink atom has two bonds).
Integer energies below are 4*G/D, so that comparisons are exact.
"""
from collections import Counter
from math import exp, isqrt, log, sqrt
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

ratio = 2.5
phi = 0.30                 # eV, rough model value
drive = phi / ratio        # eV
spacing = 2.6              # angstrom, rough model value
temperature = 500.0        # K
k_B = const.k / const.e    # eV/K


def least_perimeter(n):
    """2*ceil(2*sqrt(n)) in exact integer arithmetic."""
    return 2 * (isqrt(4 * n - 1) + 1)


def normalise(cells):
    x0 = min(x for x, y in cells)
    y0 = min(y for x, y in cells)
    return frozenset((x - x0, y - y0) for x, y in cells)


# Every occupation of a 4 x 4 window, surrounded by empty terrace
states = np.arange(2**16)
occ = ((states[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
size = occ.sum(axis=(1, 2))
bonds = ((occ[:, 1:] * occ[:, :-1]).sum(axis=(1, 2))
         + (occ[:, :, 1:] * occ[:, :, :-1]).sum(axis=(1, 2)))
diagonals = ((occ[:, 1:, 1:] * occ[:, :-1, :-1]).sum(axis=(1, 2))
             + (occ[:, 1:, :-1] * occ[:, :-1, 1:]).sum(axis=(1, 2)))
padded = np.pad(occ, ((0, 0), (1, 1), (1, 1)))
perimeter = (np.abs(np.diff(padded, axis=1)).sum(axis=(1, 2))
             + np.abs(np.diff(padded, axis=2)).sum(axis=(1, 2)))
energy4 = 10 * (2 * size - bonds) - 4 * size
assert np.array_equal(energy4, 5 * perimeter - 4 * size)

P_min = {n: int(perimeter[size == n].min()) for n in range(1, 17)}
W4 = {n: int(energy4[size == n].min()) for n in range(1, 17)}
assert all(P_min[n] == least_perimeter(n) for n in P_min)
top = max(W4.values())
assert [n for n in W4 if W4[n] == top] == [7] and top == 32

# Connected islands without any window, up to ten atoms
steps = ((1, 0), (-1, 0), (0, 1), (0, -1))
islands = {frozenset([(0, 0)])}
shape_count = {}
for n in range(1, 11):
    tally = Counter()
    for island in islands:
        tally[sum((x + dx, y + dy) not in island
                  for x, y in island for dx, dy in steps)] += 1
    shape_count[n] = tally
    assert min(tally) == least_perimeter(n)
    if n < 10:
        larger = set()
        for island in islands:
            for x, y in island:
                for dx, dy in steps:
                    new = (x + dx, y + dy)
                    if new not in island:
                        larger.add(normalise(island | {new}))
        islands = larger

# Sizes beyond the table: strict upper bound on W/D, decreasing for n > 6.25


def tail_bound(n):
    return ratio + 2 * ratio * sqrt(n) - n


assert tail_bound(12) < 8
assert all(ratio * least_perimeter(n) / 2 - n < tail_bound(n)
           for n in range(12, 2000))

# Lowest route from empty to full window by single-atom changes


def connected_region(start, allowed):
    seen = np.zeros(len(states), dtype=bool)
    seen[start] = True
    stack = [start]
    while stack:
        here = stack.pop()
        for bit in range(16):
            there = here ^ (1 << bit)
            if allowed[there] and not seen[there]:
                seen[there] = True
                stack.append(there)
    return seen


full = 2**16 - 1
from_empty = connected_region(0, energy4 < 32)
from_full = connected_region(full, energy4 < 32)
assert not from_empty[full]
assert connected_region(0, energy4 <= 32)[full]
gates = set()
for state in np.flatnonzero(energy4 == 32):
    neighbours = [int(state) ^ (1 << bit) for bit in range(16)]
    if from_empty[neighbours].any() and from_full[neighbours].any():
        cells = [(int(x), int(y)) for x, y in np.argwhere(occ[state])]
        gates.add(normalise(cells))
expected = set()
rectangle = [(x, y) for x in range(2) for y in range(3)]
for row in (-1, 2):
    for column in range(3):
        shape = rectangle + [(row, column)]
        expected.add(normalise(shape))
        expected.add(normalise([(y, x) for x, y in shape]))
assert gates == expected

# A 2 x 4 island cannot gain an atom below 8.5 D
block = frozenset((x, y) for x in range(2) for y in range(4))
growth_costs = []
for x, y in block:
    for dx, dy in steps:
        new = (x + dx, y + dy)
        if new not in block:
            grown = block | {new}
            edge = sum((u + a, v + b) not in grown
                       for u, v in grown for a, b in steps)
            growth_costs.append(ratio * edge / 2 - len(grown))
assert abs(min(growth_costs) - 8.5) < 1e-12

# Change of work on adding a complete row to a side of length a


def rectangle_work(a, b):
    bond_number = a * (b - 1) + b * (a - 1)
    return ratio * (2 * a * b - bond_number) - a * b


row_change = {a: rectangle_work(a, a + 1) - rectangle_work(a, a)
              for a in (1, 2, 3, 4)}
assert all(abs(row_change[a] - (ratio - a)) < 1e-12 for a in row_change)

# Range of phi/D in which seven is critical, from the enumerated perimeters


def highest_size(kappa):
    return max(P_min, key=lambda n: kappa * P_min[n] / 2 - n)


assert all(highest_size(k) == 7 for k in np.linspace(2.01, 2.99, 99))
assert highest_size(1.99) == 3 and highest_size(3.01) == 13

# Continuum estimate, maximised on a fine grid and compared with its formula
n_grid = np.linspace(0.1, 30, 299001)
work_grid = 2 * ratio * np.sqrt(n_grid) - n_grid
n_smooth = n_grid[work_grid.argmax()]
W_smooth = work_grid.max()
assert abs(n_smooth - ratio**2) < 2e-4 and abs(W_smooth - ratio**2) < 1e-6

# Neglected effect 1: shape entropy of connected islands, per lattice site


def free_energy(n, T):
    least = min(shape_count[n])
    total = sum(number * exp(-phi * (edge - least) / (2 * k_B * T))
                for edge, number in shape_count[n].items())
    return phi * least / 2 - n * drive - k_B * T * log(total)


def thermal_size(T):
    return max(shape_count, key=lambda n: free_energy(n, T))


assert thermal_size(temperature) == 7
T_change = next(T for T in range(500, 3000) if thermal_size(T) != 7)

# Neglected effect 2: second-neighbour bonds of energy r*phi
combos = np.unique(np.column_stack((size, bonds, diagonals))[1:], axis=0)


def lead_of_seven(r):
    n, b, d = combos.T
    work = ratio * (2 * n - b) + ratio * r * (2 * n - d) - n
    least = {m: work[n == m].min() for m in range(1, 17)}
    return least[7] - max(least[m] for m in least if m != 7)


r_change = brentq(lead_of_seven, 0.0, 0.3)
assert lead_of_seven(0.9 * r_change) > 0 > lead_of_seven(1.1 * r_change)

barrier = top / 4 * drive
kT = k_B * temperature
hartree = const.physical_constants["Hartree energy in eV"][0]
width = 3 * spacing
print(f"bond energy phi = {phi:.2f} eV")
print(f"driving force D = {drive:.2f} eV")
print(f"atom spacing = {spacing:.1f} angstrom")
print("size n, least perimeter (edges), W/D, W (eV):")
for n in range(1, 17):
    print(f"{n:3d} {P_min[n]:4d} {W4[n] / 4:6.2f} {W4[n] / 4 * drive:7.3f}")
print(f"critical size = {max(W4, key=W4.get)} atoms")
print(f"barrier from bare terrace = {barrier:.3f} eV")
print(f"same barrier = {barrier / hartree:.5f} hartree")
print(f"barrier from one adatom = {barrier - W4[1] / 4 * drive:.3f} eV")
print(f"upper bound on W/D at n = 12: {tail_bound(12):.3f}")
for a in row_change:
    print(f"full row on side {a}: change of W/D = {row_change[a]:+.1f}")
print(f"oriented gate shapes = {len(gates)}")
print(f"oriented 7-atom least-perimeter shapes = {shape_count[7][12]}")
print(f"least G/D after adding an atom to 2 x 4 = {min(growth_costs):.1f}")
print(f"width of 3-atom side = {width:.1f} angstrom = {width / 10:.2f} nm")
print(f"continuum critical size = {n_smooth:.2f} atoms")
print(f"continuum barrier = {W_smooth * drive:.3f} eV")
print(f"temperature of use = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"supersaturation exp(D/kT) = {exp(drive / kT):.1f}")
print(f"adatom coverage = {exp(-W4[1] / 4 * drive / kT):.2e} per site")
for n in (3, 5, 7, 10):
    print(f"free energy at use, n = {n}: {free_energy(n, temperature):.3f} eV")
print(f"7 stops being highest (n <= 10) at about {T_change} K")
print(f"second-neighbour bond that shifts size = {r_change * phi:.4f} eV")
print(f"as a fraction of phi = {r_change:.3f}")
print("OK")
```

Running it gives:

```
bond energy phi = 0.30 eV
driving force D = 0.12 eV
atom spacing = 2.6 angstrom
size n, least perimeter (edges), W/D, W (eV):
  1    4   4.00   0.480
  2    6   5.50   0.660
  3    8   7.00   0.840
  4    8   6.00   0.720
  5   10   7.50   0.900
  6   10   6.50   0.780
  7   12   8.00   0.960
  8   12   7.00   0.840
  9   12   6.00   0.720
 10   14   7.50   0.900
 11   14   6.50   0.780
 12   14   5.50   0.660
 13   16   7.00   0.840
 14   16   6.00   0.720
 15   16   5.00   0.600
 16   16   4.00   0.480
critical size = 7 atoms
barrier from bare terrace = 0.960 eV
same barrier = 0.03528 hartree
barrier from one adatom = 0.480 eV
upper bound on W/D at n = 12: 7.821
full row on side 1: change of W/D = +1.5
full row on side 2: change of W/D = +0.5
full row on side 3: change of W/D = -0.5
full row on side 4: change of W/D = -1.5
oriented gate shapes = 12
oriented 7-atom least-perimeter shapes = 22
least G/D after adding an atom to 2 x 4 = 8.5
width of 3-atom side = 7.8 angstrom = 0.78 nm
continuum critical size = 6.25 atoms
continuum barrier = 0.750 eV
temperature of use = 500 K, kT = 0.0431 eV
supersaturation exp(D/kT) = 16.2
adatom coverage = 1.45e-05 per site
free energy at use, n = 3: 0.763 eV
free energy at use, n = 5: 0.810 eV
free energy at use, n = 7: 0.827 eV
free energy at use, n = 10: 0.753 eV
7 stops being highest (n <= 10) at about 685 K
second-neighbour bond that shifts size = 0.0300 eV
as a fraction of phi = 0.100
OK
```
